# How thermal grooves hold grain boundaries in thin films: verification in Python

```python
"""
Result under test: a surface groove holds a columnar grain boundary in a film
of thickness h while its in-plane curvature is below n*phi_c/h.
n        number of grooved faces; an ungrooved face lets the boundary slide
phi_c    largest boundary tilt (from the film normal) that the groove sustains
Frozen surface:  phi_c = theta0, sin(theta0) = gamma_b/(2 gamma_s)
Mobile surface:  phi_c = gamma_b/(6 gamma_s), small slopes, surface diffusion
gamma_b, gamma_s   boundary and surface energy;  m = gamma_b/gamma_s
B        surface-diffusion coefficient in y_t = -B y_xxxx
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize
from sympy.calculus.euler import euler_equations

# ---------- inputs: rough values for an uncapped hafnia-type film ----------
gamma_s, gamma_b = 1.2, 0.6          # J/m2
h = 10.0                             # nm
n_faces = 1
temperature = 873.0                  # K
groove_scale = 3.0                   # (B t)^(1/4), nm, assumed
grain_size = 20.0                    # nm, rough
formula_volume = 0.034               # nm3 per HfO2 unit, rough
m = gamma_b / gamma_s
theta0 = np.arcsin(m / 2)

# ---------- law of motion from the first variation of boundary area ----------
z = sp.symbols('z', real=True)
r = sp.Function('r')(z)
slope = sp.diff(r, z)
area_density = r * sp.sqrt(1 + slope**2)
variation = euler_equations(area_density, r, z)[0].lhs
speed_from_area = variation * sp.sqrt(1 + slope**2) / r
speed_from_tilt = 1 / r - sp.diff(sp.atan(slope), z)
trial = 3 + z**2 / 5 + sp.sin(z) / 4
for z_value in (0.2, 0.7, 1.3):
    gap = (speed_from_area - speed_from_tilt).subs(r, trial).doit()
    assert abs(float(gap.subs(z, z_value).evalf())) < 1e-11


# ---------- frozen groove: direct minimization of boundary area ----------
def minimal_area(radius, height, cells=40):
    """Least area/(2 pi): bottom slides freely, top contact is held."""
    dz = height / cells
    levels = np.linspace(0, height, cells + 1)
    start = radius - (height**2 - levels**2) / (2 * radius)

    def area_and_gradient(free):
        rad = np.append(free, radius)
        dr = np.diff(rad)
        length = np.sqrt(dz**2 + dr**2)
        mean = (rad[1:] + rad[:-1]) / 2
        grad = np.zeros(cells + 1)
        grad[:-1] += length / 2 - mean * dr / length
        grad[1:] += length / 2 + mean * dr / length
        return np.sum(mean * length), grad[:-1]

    found = minimize(area_and_gradient, start[:-1], jac=True,
                     method='BFGS', options={'gtol': 1e-8, 'maxiter': 1000})
    return found.fun


def escape_radius_numeric(height, flank):
    step = 1e-3 * height

    def energy_slope(radius):
        up = minimal_area(radius - step, height + step * np.tan(flank))
        down = minimal_area(radius + step, height - step * np.tan(flank))
        return (up - down) / (2 * step)

    return brentq(energy_slope, 1.7 * height, 8 * height, xtol=1e-4 * height)


def escape_radius_formula(height, flank):
    return height / np.cos(flank) / np.arcsinh(np.tan(flank))


escape_checks = []
for height, flank in ((5.0, theta0), (20.0, theta0), (10.0, 0.6)):
    numeric = escape_radius_numeric(height, flank)
    formula = escape_radius_formula(height, flank)
    assert abs(numeric / formula - 1) < 3e-3
    escape_checks.append((height, flank, numeric, formula))

# ---------- Green function of surface diffusion ----------
# F(u) = g'''(u)/u, g = kernel of y_t = -y_xxxx at unit time
k = np.linspace(0, 3.2, 321)
dk = k[1] - k[0]
weight = np.exp(-k**4)
u_grid = np.linspace(0, 40, 8001)
F_grid = np.sinc(np.outer(u_grid, k) / np.pi) @ (k**4 * weight) * dk / np.pi


def F(u):
    return np.interp(u, u_grid, F_grid, right=0.0)


du = u_grid[1] - u_grid[0]
F_integral = np.sum((F_grid[1:] + F_grid[:-1]) * du / 2)
static_root_slope = 4 * F_integral           # in units of m
travelling_tilt = 4 / 3 * F_integral         # in units of m
assert abs(static_root_slope - 0.5) < 1e-5

# travelling groove by matching decaying waves on the two sides of the root
omega = np.exp(2j * np.pi / 3)
matching = np.array([[1, 1, -1], [omega, omega**2, -1],
                     [omega**2, omega**4, -1]])
ahead1, ahead2, slope_behind = np.linalg.solve(matching, [1, 0, 0])
slope_ahead = (ahead1 + ahead2).real
slope_behind = slope_behind.real
wave_tilt = (slope_ahead + slope_behind) / 2
assert abs(wave_tilt - travelling_tilt) < 1e-5
assert abs(wave_tilt - 1 / 6) < 1e-10

# static groove: depth and rim position in units of (B t)^(1/4)
running = np.concatenate(([0], np.cumsum((F_grid[1:] + F_grid[:-1]) * du / 2)))
profile_slope = 4 * (running[-1] - running)
first = np.where(profile_slope < 0)[0][0]
rim = u_grid[first]
depth_factor = np.sum((profile_slope[1:] + profile_slope[:-1]) * du / 2)
depth_from_kernel = 4 * np.sum(k**2 * weight) * dk / np.pi
assert abs(depth_factor - depth_from_kernel) < 1e-4


# ---------- creeping root at a*(B t)^(1/4): tilt needed, units of m ----------
def creeping_tilt(a, points=20000):
    p = (np.arange(points) + 0.5) / points
    eps = p**4
    q = 1 - eps
    one_minus_q4 = eps * (4 - 6 * eps + 4 * eps**2 - eps**3)
    u = a * eps / one_minus_q4**0.25
    return np.mean(4 * q**3 / one_minus_q4 * u * F(u) * 4 * p**3)


creep_a = [0.5, 1, 2, 4, 8, 16, 100]
creep_phi = [creeping_tilt(a) for a in creep_a]
assert np.all(np.diff(creep_phi) > 0) and max(creep_phi) < 1 / 6
assert abs(creep_phi[-1] * 6 - 1) < 0.01


# ---------- finite slopes: travelling groove with full curvature ----------
def nonlinear_tilt(half_angle):
    def rhs(s, w):
        return np.vstack((w[1], w[2], np.sin(w[0]),
                          -w[4], -w[5], -np.sin(w[3])))

    def ends(root, far):
        return np.array([root[0] - root[3] - 2 * half_angle,
                         root[1] - root[4], root[2] - root[5],
                         far[0] + far[1] + far[2],
                         far[4] - far[3], far[5] - far[3]])

    s = np.linspace(0, 14, 200)
    behind = -2 * half_angle / 3 * np.exp(-s)
    front = 2 * half_angle / 3 * np.exp(-s / 2)
    guess = np.vstack((2 * front, -front, -front, behind, behind, behind))
    sol = solve_bvp(rhs, ends, s, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return (sol.y[0, 0] + sol.y[3, 0]) / 2


assert abs(nonlinear_tilt(0.01) / 0.01 - 1 / 3) < 1e-3
finite_slope_tilt = nonlinear_tilt(theta0)
assert abs(finite_slope_tilt / (m / 6) - 1) < 0.1


# ---------- boundary coupled to its groove, followed in time ----------
# drive = curvature*h/(n*m); speed = drive - tilt/m; B = 1
def follow(drive, steps, dt):
    """Root positions at times 0, dt, ..., steps*dt from the groove history."""
    x = np.zeros(steps + 1)
    w = 4 / 3 * np.diff((dt * np.arange(steps + 1.0))**0.75)
    ages = dt * np.arange(1.0, steps + 1)
    widths = ages**0.25
    x[1] = drive * dt
    for i in range(1, steps):
        dx = x[i] - x[i - 1::-1]
        f = F(dx / widths[:i]) * dx / ages[:i]
        past = 0.5 * w[0] * f[0] + 0.5 * np.dot(w[1:i], f[:-1] + f[1:])
        speed = (drive - past) / (1 + 0.5 * w[0] * F_grid[0])
        x[i + 1] = x[i] + dt * speed
    return x


# below threshold: successive displacements cancel the start-up offset
slow_drive, slow_steps, slow_dt = 0.10, 10000, 4.0
x = follow(slow_drive, slow_steps, slow_dt)
last_step = x[-1] - x[slow_steps // 2]
previous_step = x[slow_steps // 2] - x[slow_steps // 4]
slow_exponent = np.log2(last_step / previous_step)
end_time = slow_steps * slow_dt
slow_coefficient = last_step / (end_time**0.25 - (end_time / 2)**0.25)
predicted_coefficient = brentq(lambda a: creeping_tilt(a) - slow_drive, 0.5, 16)
slow_speed = last_step / (end_time / 2)
assert 0.20 < slow_exponent < 0.30
assert abs(slow_coefficient / predicted_coefficient - 1) < 0.05

# above threshold: steady motion with the groove carried along
moving = []
for drive in (0.25, 0.40):
    x = follow(drive, 3000, 1.0)
    speed = (x[-1] - x[2250]) / 750
    assert abs(speed / (drive - 1 / 6) - 1) < 0.03
    moving.append((drive, speed, drive - 1 / 6))


# ---------- curvature times diameter of regular N-sided grains ----------
def curvature_times_diameter(sides):
    turn = (6 - sides) * np.pi / (3 * sides)
    apothem = np.sin(turn / 2) / np.tan(np.pi / sides)
    t = np.linspace(-turn / 2, turn / 2, 2001)
    arc = apothem - np.cos(turn / 2) + np.exp(1j * t)
    arcs = [arc * np.exp(2j * np.pi * j / sides) for j in range(sides)]
    corner = np.angle((arcs[0][-2] - arcs[0][-1]) / (arcs[1][1] - arcs[1][0]))
    assert abs(abs(np.degrees(corner)) - 120) < 0.1
    outline = np.concatenate([a[:-1] for a in arcs])
    area = 0.5 * np.sum((np.conj(outline) * np.roll(outline, -1)).imag)
    return 2 * np.sqrt(area / np.pi)


kD = {sides: curvature_times_diameter(sides) for sides in (3, 4, 5)}
for sides, value in kD.items():
    assert abs(value / ((6 - sides) / 3) - 1) < 0.07

# ---------- worked example ----------
k_frozen = n_faces * theta0 / h
k_mobile = n_faces * m / (6 * h)
depth = depth_factor * m * groove_scale
rim_nm = rim * groove_scale
kT = constants.k * temperature / constants.e
barrier = gamma_b * depth * h * 1e-18 / constants.e
pressure_f = gamma_b * k_frozen * 1e9
pressure_m = gamma_b * k_mobile * 1e9
to_meV = formula_volume * 1e-27 / constants.e * 1e3
modulus, strain, anisotropy = 250e9, 0.01, 0.10
elastic = modulus * strain**2 * anisotropy

print(f"surface energy {gamma_s} J/m2, boundary energy {gamma_b} J/m2")
print(f"film thickness {h} nm, grooved faces {n_faces}")
print(f"energy ratio m = {m:.3f}")
print(f"groove flank angle theta0 = {theta0:.4f} rad"
      f" = {np.degrees(theta0):.2f} deg")
print(f"mobile limit m/6 = {m/6:.4f} rad = {np.degrees(m/6):.2f} deg")
print(f"threshold curvature, frozen: {k_frozen:.5f} 1/nm")
print(f"threshold curvature, mobile: {k_mobile:.5f} 1/nm")
for height in (5.0, 10.0, 20.0):
    print(f"h={height:.0f} nm: radius 1/k frozen {height/theta0:.1f} nm,"
          f" circular grain {escape_radius_formula(height, theta0):.1f} nm,"
          f" mobile {6*height/m:.1f} nm")
for height, flank, numeric, formula in escape_checks:
    print(f"area test h={height:.0f} nm, flank {flank:.4f} rad: R numeric"
          f" {numeric:.3f} nm, formula {formula:.3f} nm")
print(f"travelling groove slopes/m: behind {slope_behind:.4f},"
      f" ahead {slope_ahead:.4f}")
print(f"tilt/m: wave matching {wave_tilt:.5f}, Green {travelling_tilt:.5f}")
for a, phi in zip(creep_a, creep_phi):
    print(f"creep coefficient a={a}: tilt/m = {phi:.4f}")
print(f"drive {slow_drive:.2f}: creep exponent {slow_exponent:.3f},"
      f" late speed {slow_speed:.6f} (dimensionless)")
print(f"drive {slow_drive:.2f}: creep coefficient {slow_coefficient:.3f},"
      f" self-similar value {predicted_coefficient:.3f}")
for drive, speed, expected in moving:
    print(f"drive {drive:.2f}: late speed {speed:.4f},"
          f" drive-1/6 = {expected:.4f} (dimensionless)")
for sides, value in kD.items():
    print(f"{sides}-sided grain: k*D = {value:.3f}; held above D ="
          f" {value/k_frozen:.1f} nm frozen, {value/k_mobile:.1f} nm mobile")
print(f"5-sided grain, D={grain_size:.0f} nm: curvature"
      f" {kD[5]/grain_size:.5f} 1/nm")
print("--- neglected effects ---")
print(f"finite-slope mobile tilt {finite_slope_tilt:.4f} rad, change"
      f" {100*(finite_slope_tilt/(m/6)-1):.1f} %")
print(f"circular-grain change of frozen threshold"
      f" {100*(h/theta0/escape_radius_formula(h, theta0)-1):.1f} %")
print(f"assumed groove scale (Bt)^(1/4) = {groove_scale} nm")
print(f"groove depth {depth:.2f} nm = {100*depth/h:.1f} % of h")
print(f"rim-to-rim groove width {2*rim_nm:.1f} nm")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV; lifting {h:.0f} nm of"
      f" boundary out of groove {barrier:.1f} eV")
print(f"holding pressure frozen {pressure_f/1e6:.2f} MJ/m3,"
      f" mobile {pressure_m/1e6:.2f} MJ/m3")
print(f"same per HfO2 unit ({formula_volume} nm3): frozen"
      f" {pressure_f*to_meV:.2f} meV, mobile {pressure_m*to_meV:.2f} meV")
print(f"surface-energy difference that matches it: frozen"
      f" {pressure_f*h*1e-9:.3f} J/m2, mobile {pressure_m*h*1e-9:.3f} J/m2")
print(f"elastic difference ({modulus/1e9:.0f} GPa, strain {strain},"
      f" anisotropy {anisotropy}): {elastic/1e6:.2f} MJ/m3")
print("PASS")
```

Running it gives:

```
surface energy 1.2 J/m2, boundary energy 0.6 J/m2
film thickness 10.0 nm, grooved faces 1
energy ratio m = 0.500
groove flank angle theta0 = 0.2527 rad = 14.48 deg
mobile limit m/6 = 0.0833 rad = 4.77 deg
threshold curvature, frozen: 0.02527 1/nm
threshold curvature, mobile: 0.00833 1/nm
h=5 nm: radius 1/k frozen 19.8 nm, circular grain 20.2 nm, mobile 60.0 nm
h=10 nm: radius 1/k frozen 39.6 nm, circular grain 40.4 nm, mobile 120.0 nm
h=20 nm: radius 1/k frozen 79.2 nm, circular grain 80.9 nm, mobile 240.0 nm
area test h=5 nm, flank 0.2527 rad: R numeric 20.218 nm, formula 20.218 nm
area test h=20 nm, flank 0.2527 rad: R numeric 80.872 nm, formula 80.873 nm
area test h=10 nm, flank 0.6000 rad: R numeric 18.942 nm, formula 18.943 nm
travelling groove slopes/m: behind -0.3333, ahead 0.6667
tilt/m: wave matching 0.16667, Green 0.16667
creep coefficient a=0.5: tilt/m = 0.0159
creep coefficient a=1: tilt/m = 0.0315
creep coefficient a=2: tilt/m = 0.0604
creep coefficient a=4: tilt/m = 0.1043
creep coefficient a=8: tilt/m = 0.1414
creep coefficient a=16: tilt/m = 0.1572
creep coefficient a=100: tilt/m = 0.1659
drive 0.10: creep exponent 0.256, late speed 0.000419 (dimensionless)
drive 0.10: creep coefficient 3.728, self-similar value 3.754
drive 0.25: late speed 0.0833, drive-1/6 = 0.0833 (dimensionless)
drive 0.40: late speed 0.2334, drive-1/6 = 0.2333 (dimensionless)
3-sided grain: k*D = 0.947; held above D = 37.5 nm frozen, 113.7 nm mobile
4-sided grain: k*D = 0.633; held above D = 25.1 nm frozen, 76.0 nm mobile
5-sided grain: k*D = 0.317; held above D = 12.6 nm frozen, 38.1 nm mobile
5-sided grain, D=20 nm: curvature 0.01586 1/nm
--- neglected effects ---
finite-slope mobile tilt 0.0848 rad, change 1.8 %
circular-grain change of frozen threshold -2.1 %
assumed groove scale (Bt)^(1/4) = 3.0 nm
groove depth 0.59 nm = 5.9 % of h
rim-to-rim groove width 13.8 nm
kT at 873 K = 0.0752 eV; lifting 10 nm of boundary out of groove 21.9 eV
holding pressure frozen 15.16 MJ/m3, mobile 5.00 MJ/m3
same per HfO2 unit (0.034 nm3): frozen 3.22 meV, mobile 1.06 meV
surface-energy difference that matches it: frozen 0.152 J/m2, mobile 0.050 J/m2
elastic difference (250 GPa, strain 0.01, anisotropy 0.1): 2.50 MJ/m3
PASS
```
